# The Born Effective Charge as One Mixed Second Derivative: verification in Python

```python
"""Born effective charge as one mixed second derivative.

Result under test, for a sublattice displaced by u in a macroscopic field E:
  Z[a,b] = Omega dP_a/du_b (fixed E) = dF_b/dE_a (fixed u) = -d2G/dE_a du_b
P polarization, F force per atom, G electric enthalpy per cell, Omega volume.
At fixed D_x (film, E_y=0) both derivatives become Z[x,b]/eps_xx.
Model: cation s orbital (A) and anion p orbital (B), two electrons per cell,
mean-field on-site repulsion, position operator diagonal in the orbitals.
Units: eV, nm, V/nm, elementary charge e.  1 MV/cm = 0.1 V/nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

CELL = np.array([0.30, 0.28])          # in-plane cell edges, nm
HEIGHT = 0.30                          # cell edge normal to the plane, nm
OMEGA = CELL[0] * CELL[1] * HEIGHT     # nm^3
TAU = np.array([0.13, 0.11])           # B relative to A, nm
LEVEL = np.array([12.0, 0.0])          # bare levels of A and B, eV
REPULSION = 4.0                        # on-site repulsion, eV
CORE = np.array([2.0, 0.0])            # core charges of A and B, e
T0, D0, DECAY = 3.5, 0.16, 0.08        # hopping eV, reference nm, decay nm
ANGLE = 75.0                           # direction of the p orbital, degrees
AXIS_P = np.array([np.cos(np.radians(ANGLE)), np.sin(np.radians(ANGLE))])
BONDS = [(0, 0), (-1, 0), (0, -1), (-1, -1)]   # cell of B seen from A
EPS0 = sc.epsilon_0 * 1e-9 / sc.e      # e/(V nm)
SHORT, LONG = 9, 13                    # film thicknesses in cells
FIELD = 0.1                            # V/nm
STEP = 2e-4                            # displacement step, nm
UNIT = np.eye(2)


def hopping(v):
    d = np.linalg.norm(v)
    return T0 * (AXIS_P @ v) / d * np.exp((D0 - d) / DECAY)


def hopping_gradient(v):
    d = np.linalg.norm(v)
    s = AXIS_P @ v
    return T0 * np.exp((D0 - d) / DECAY) * (
        AXIS_P / d - s * v / d**3 - s * v / (d**2 * DECAY))


def bloch_states(tau, levels, nk):
    """Energies and lowest eigenvectors on an nk x nk mesh."""
    k = 2 * np.pi * np.arange(nk) / nk
    kx, ky = np.meshgrid(k, k, indexing="ij")
    h = np.zeros((nk, nk, 2, 2), complex)
    for bond in BONDS:
        t = hopping(tau + np.array(bond) * CELL)
        h[:, :, 0, 1] += t * np.exp(1j * (kx * bond[0] + ky * bond[1]))
    h[:, :, 1, 0] = h[:, :, 0, 1].conj()
    h[:, :, 0, 0] = levels[0]
    h[:, :, 1, 1] = levels[1]
    energy, vec = np.linalg.eigh(h)
    return energy, vec[:, :, :, 0]


def crystal(tau, frozen_levels=None, nk=24):
    """Periodic crystal at zero field: cell dipole from Wannier centres."""
    n = np.array([0.2, 1.8])
    for _ in range(300):
        levels = LEVEL + REPULSION * n / 2
        if frozen_levels is not None:
            levels = frozen_levels
        energy, c = bloch_states(tau, levels, nk)
        new = 2 * np.mean(np.abs(c)**2, axis=(0, 1))
        change = np.max(np.abs(new - n))
        n = new
        if change < 1e-13:
            break
    assert change < 1e-11
    c = c * (c[:, :, 1].conj() / np.abs(c[:, :, 1]))[:, :, None]
    weight = np.sum(np.abs(np.fft.ifft2(c, axes=(0, 1)))**2, axis=2)
    r = np.fft.fftfreq(nk) * nk
    centre = np.array([np.sum(r[:, None] * weight), np.sum(r * weight)])
    dipole = -2 * CELL * centre + (CORE[1] - n[1]) * tau
    gap = energy[:, :, 1].min() - energy[:, :, 0].max()
    return dipole, n, levels, gap, centre


def charge_from_polarization(tau, frozen_levels=None):
    z = np.zeros((2, 2))
    for b in range(2):
        up = crystal(tau + STEP * UNIT[b], frozen_levels)[0]
        down = crystal(tau - STEP * UNIT[b], frozen_levels)[0]
        z[:, b] = (up - down) / (2 * STEP)
    return z


def film(tau, field, axis, cells, nk=12):
    """Film finite along axis in a linear potential, periodic across it.
    Returns enthalpy, dipole along axis, forces on the central B and A."""
    other = 1 - axis
    k = 2 * np.pi * np.arange(nk) / nk
    size = 2 * cells
    h0 = np.zeros((nk, size, size), complex)
    for bond in BONDS:
        t = hopping(tau + np.array(bond) * CELL)
        phase = np.exp(1j * k * bond[other])
        for m in range(cells):
            q = m + bond[axis]
            if 0 <= q < cells:
                h0[:, 2 * m, 2 * q + 1] += t * phase
                h0[:, 2 * q + 1, 2 * m] += t * phase.conj()
    x = np.repeat((np.arange(cells) - (cells - 1) / 2) * CELL[axis], 2)
    x[1::2] += tau[axis]
    core = np.tile(CORE, cells)
    onsite = np.tile(LEVEL, cells) + field * x
    n = np.tile([0.2, 1.8], cells)
    diag = np.arange(size)
    for _ in range(300):
        h = h0.copy()
        h[:, diag, diag] += onsite + REPULSION * n / 2
        energy, vec = np.linalg.eigh(h)
        occ = vec[:, :, :cells]
        new = 2 * np.sum(np.abs(occ)**2, axis=(0, 2)) / nk
        change = np.max(np.abs(new - n))
        if change < 1e-12:
            break
        n = new
    assert change < 1e-10
    enthalpy = (2 * energy[:, :cells].sum() / nk
                - REPULSION * np.sum(n**2) / 4 - field * np.sum(core * x))
    dipole = np.sum((core - n) * x)
    mid = cells // 2
    force_b = field * (CORE[1] - n[2 * mid + 1]) * UNIT[axis]
    force_a = field * (CORE[0] - n[2 * mid]) * UNIT[axis]
    for bond in BONDS:
        grad = hopping_gradient(tau + np.array(bond) * CELL)
        phase = np.exp(1j * k * bond[other])

        def bond_order(m, q):
            pair = np.sum(occ[:, 2 * m].conj() * occ[:, 2 * q + 1], axis=1)
            return 4 * np.sum(phase * pair).real / nk
        force_b = force_b - grad * bond_order(mid - bond[axis], mid)
        force_a = force_a + grad * bond_order(mid, mid + bond[axis])
    return enthalpy, dipole, force_b, force_a


def interior_cell(tau, field):
    """Enthalpy and x dipole of one interior cell, from two thicknesses."""
    thick = film(tau, field, 0, LONG)
    thin = film(tau, field, 0, SHORT)
    return np.array([thick[0] - thin[0], thick[1] - thin[1]]) / (LONG - SHORT)


# Polarization road, with a Berry-phase check of the Wannier centres
p0, n0, levels0, gap, centre0 = crystal(TAU)
z_pol = charge_from_polarization(TAU)
_, c_fine = bloch_states(TAU, levels0, 160)
for ax in range(2):
    link = np.sum(c_fine.conj() * np.roll(c_fine, -1, axis=ax), axis=2)
    berry = np.angle(np.prod(link, axis=ax)).mean()
    assert abs(-berry / (2 * np.pi) - centre0[ax]) < 1e-4

# Force road: atoms inside a film in a real linear potential
z_force = np.zeros((2, 2))
z_force_a = np.zeros((2, 2))
for a in range(2):
    plus = film(TAU, FIELD, a, LONG)
    minus = film(TAU, -FIELD, a, LONG)
    z_force[a] = (plus[2] - minus[2]) / (2 * FIELD)
    z_force_a[a] = (plus[3] - minus[3]) / (2 * FIELD)
    if a == 0:
        force_plus, force_minus = plus[2], minus[2]
road_gap = np.max(np.abs(z_pol - z_force))
assert road_gap < 1e-4
assert np.max(np.abs(z_force + z_force_a)) < 1e-4
asymmetry = z_pol[0, 1] - z_pol[1, 0]
assert abs(asymmetry) > 0.02

# Energy road for field along x, and the two first derivatives
cell_plus = interior_cell(TAU, FIELD)
cell_minus = interior_cell(TAU, -FIELD)
cell_zero = interior_cell(TAU, 0.0)
assert abs(cell_zero[1] - p0[0]) < 1e-6
slope = -(cell_plus[0] - cell_minus[0]) / (2 * FIELD)
assert abs(slope - cell_zero[1]) < 1e-5
z_energy = np.zeros(2)
for b in range(2):
    g = {(s, f): interior_cell(TAU + s * STEP * UNIT[b], f * FIELD)[0]
         for s in (1, -1) for f in (1, -1)}
    z_energy[b] = -(g[1, 1] - g[1, -1] - g[-1, 1] + g[-1, -1]) / (
        4 * STEP * FIELD)
    force_from_energy = -(g[1, 1] - g[-1, 1]) / (2 * STEP)
    assert abs(force_from_energy - force_plus[b]) < 1e-3
assert np.max(np.abs(z_energy - z_pol[0])) < 1e-4

# Fixed D: open-circuit displacement against force per unit of D
eps_xx = 1 + (cell_plus[1] - cell_minus[1]) / (2 * FIELD * EPS0 * OMEGA)
d_change = 2 * FIELD + (cell_plus[1] - cell_minus[1]) / (EPS0 * OMEGA)
z_fixed_d_force = (force_plus - force_minus) / d_change
z_fixed_d_pol = np.zeros(2)
open_field = np.zeros(2)
for b in range(2):
    fields = []
    for s in (1, -1):
        e_x = 0.0
        for _ in range(4):
            p_x = interior_cell(TAU + s * STEP * UNIT[b], e_x)[1]
            residual = e_x + (p_x - cell_zero[1]) / (EPS0 * OMEGA)
            if abs(residual) < 1e-8:
                break
            e_x -= residual / eps_xx
        assert abs(residual) < 1e-5
        fields.append(e_x)
    open_field[b] = (fields[0] - fields[1]) / (2 * STEP)
    z_fixed_d_pol[b] = -EPS0 * OMEGA * open_field[b]
assert np.max(np.abs(z_fixed_d_pol - z_fixed_d_force)) < 5e-4
assert np.max(np.abs(z_fixed_d_pol - z_pol[0] / eps_xx)) < 5e-4
assert abs(z_fixed_d_pol[0] - z_pol[0, 0]) > 0.1

# Charge without self-consistency: levels frozen during the displacement
z_frozen = charge_from_polarization(TAU, levels0)
assert np.max(np.abs(z_frozen - z_pol)) > 1e-3

# Neglected effects
force_zero = film(TAU, 0.0, 0, LONG)[2]
force_high = film(TAU, 10 * FIELD, 0, LONG)[2]
z_low_field = (force_plus[0] - force_zero[0]) / FIELD
z_high_field = (force_high[0] - force_zero[0]) / (10 * FIELD)

SPRING, MASS, TEMPERATURE = 800.0, 10.0, 378.0   # eV/nm^2, u, K
omega_vib = np.sqrt(SPRING * sc.e * 1e18 / (MASS * sc.atomic_mass))
quantum = sc.hbar * omega_vib / sc.e
kt = sc.k * TEMPERATURE / sc.e
u_rms = np.sqrt(quantum / (2 * SPRING) / np.tanh(quantum / (2 * kt)))
z_up = charge_from_polarization(TAU + u_rms * UNIT[0])[0, 0]
z_down = charge_from_polarization(TAU - u_rms * UNIT[0])[0, 0]
thermal_shift = (z_up + z_down) / 2 - z_pol[0, 0]
thermal_spread = abs(z_up - z_down) / 2

HBAR2_M = sc.hbar**2 / sc.m_e / sc.e * 1e18      # eV nm^2
PAIR_MASS, BARRIER, BARRIER_MASS = 0.25, 3.0, 0.5


def band_exponent(field):
    def kappa(e):
        return np.sqrt(4 * PAIR_MASS / (HBAR2_M * gap)
                       * max(gap**2 / 4 - e**2, 0.0))
    return 2 * quad(kappa, -gap / 2, gap / 2)[0] / field


def injection_exponent(field):
    def kappa(e):
        return np.sqrt(2 * BARRIER_MASS * e / HBAR2_M)
    return 2 * quad(kappa, 0, BARRIER)[0] / field


SURFACE = sc.e * 1e18 * 100                      # e/nm^2 in uC/cm^2
PICO = sc.e * 1e9 * 1e12                         # eV/nm in pN
print(f"cell edges: {CELL[0]:.2f} {CELL[1]:.2f} {HEIGHT:.2f} nm")
print(f"cell volume: {OMEGA:.4f} nm^3")
print(f"B relative to A: {TAU[0]:.2f} {TAU[1]:.2f} nm")
print(f"shortest bond: {np.linalg.norm(TAU):.4f} nm")
print(f"bare level difference: {LEVEL[0]-LEVEL[1]:.1f} eV")
print(f"on-site repulsion: {REPULSION:.1f} eV")
print(f"hopping T0: {T0:.1f} eV, D0 {D0:.2f} nm, decay {DECAY:.2f} nm")
print(f"p-orbital direction: {ANGLE:.0f} degrees from x")
print(f"core charges A, B: {CORE[0]:.0f} {CORE[1]:.0f} e")
print(f"gap: {gap:.3f} eV")
print(f"electrons on A, B: {n0[0]:.4f} {n0[1]:.4f}")
print(f"static charge of B: {CORE[1]-n0[1]:.4f} e")
print(f"Wannier cell shift x, y: {centre0[0]:.5f} {centre0[1]:.5f} cells")
print(f"Z of B, polarization, xx xy: {z_pol[0,0]:.5f} {z_pol[0,1]:.5f} e")
print(f"Z of B, polarization, yx yy: {z_pol[1,0]:.5f} {z_pol[1,1]:.5f} e")
print(f"Z of B, force, xx xy: {z_force[0,0]:.5f} {z_force[0,1]:.5f} e")
print(f"Z of B, force, yx yy: {z_force[1,0]:.5f} {z_force[1,1]:.5f} e")
print(f"Z of B, enthalpy, xx xy: {z_energy[0]:.5f} {z_energy[1]:.5f} e")
print(f"largest difference, polarization-force: {road_gap:.1e} e")
print(f"Z_xy - Z_yx: {asymmetry:.4f} e")
print(f"Z of A, force, xx xy: {z_force_a[0,0]:.5f} {z_force_a[0,1]:.5f} e")
print(f"Z of A, force, yx yy: {z_force_a[1,0]:.5f} {z_force_a[1,1]:.5f} e")
print(f"frozen levels, xx xy: {z_frozen[0,0]:.4f} {z_frozen[0,1]:.4f} e")
print(f"frozen levels, yx yy: {z_frozen[1,0]:.4f} {z_frozen[1,1]:.4f} e")
dp = z_pol[:, 0] * 1e-3 / OMEGA * SURFACE
print(f"P change x, y for B moved 1 pm on x: {dp[0]:.4f} {dp[1]:.4f} uC/cm2")
fx = z_force[0] * FIELD
print(f"force change x, y on B at 1 MV/cm on x: {fx[0]:.4f} {fx[1]:.4f} eV/nm")
print(f"same force change: {fx[0]*PICO:.2f} {fx[1]*PICO:.2f} pN")
print(f"clamped-ion eps_xx: {eps_xx:.4f}")
print(f"fixed D, polarization: {z_fixed_d_pol[0]:.4f} {z_fixed_d_pol[1]:.4f} e")
print(f"fixed D, force: {z_fixed_d_force[0]:.4f} {z_fixed_d_force[1]:.4f} e")
print(f"open-circuit field per pm on x: {open_field[0]*1e-3*10:.3f} MV/cm")
print(f"one-sided Z_xx at 1 MV/cm: {z_low_field:.5f} e")
print(f"one-sided Z_xx at 10 MV/cm: {z_high_field:.5f} e")
print(f"thickness where e E L = gap, 1 MV/cm: {gap/FIELD:.1f} nm")
print(f"assumed tunnelling masses (not from the model bands), pair, barrier: {PAIR_MASS} {BARRIER_MASS} m_e")
print(f"electrode barrier: {BARRIER:.1f} eV")
for f in (FIELD, 10 * FIELD):
    print(f"band tunnelling exponent at {f*10:.0f} MV/cm: {band_exponent(f):.1f}")
    print(f"injection exponent at {f*10:.0f} MV/cm: {injection_exponent(f):.1f}")
print(f"spring {SPRING:.0f} eV/nm^2, mass {MASS:.0f} u, T {TEMPERATURE:.0f} K")
print(f"vibration quantum: {quantum*1e3:.1f} meV")
print(f"rms displacement: {u_rms*1e3:.2f} pm")
print(f"mean shift of Z_xx, whole B sublattice moved +-rms on x: {thermal_shift:.4f} e")
print(f"spread of Z_xx, whole B sublattice moved +-rms on x: {thermal_spread:.4f} e")
print(f"(eps_xx+2)/3, not a local-field correction for this model: {(eps_xx+2)/3:.3f}")
print("tests ok")
```

Output:

```
cell edges: 0.30 0.28 0.30 nm
cell volume: 0.0252 nm^3
B relative to A: 0.13 0.11 nm
shortest bond: 0.1703 nm
bare level difference: 12.0 eV
on-site repulsion: 4.0 eV
hopping T0: 3.5 eV, D0 0.16 nm, decay 0.08 nm
p-orbital direction: 75 degrees from x
core charges A, B: 2 0 e
gap: 8.859 eV
electrons on A, B: 0.1617 1.8383
static charge of B: -1.8383 e
Wannier cell shift x, y: 0.01171 0.01818 cells
Z of B, polarization, xx xy: -2.34469 -0.18387 e
Z of B, polarization, yx yy: -0.27634 -2.06096 e
Z of B, force, xx xy: -2.34469 -0.18387 e
Z of B, force, yx yy: -0.27634 -2.06096 e
Z of B, enthalpy, xx xy: -2.34469 -0.18387 e
largest difference, polarization-force: 8.5e-07 e
Z_xy - Z_yx: 0.0925 e
Z of A, force, xx xy: 2.34469 0.18387 e
Z of A, force, yx yy: 0.27634 2.06096 e
frozen levels, xx xy: -2.3641 -0.1892 e
frozen levels, yx yy: -0.2880 -2.0642 e
P change x, y for B moved 1 pm on x: -1.4907 -0.1757 uC/cm2
force change x, y on B at 1 MV/cm on x: -0.2345 -0.0184 eV/nm
same force change: -37.57 -2.95 pN
clamped-ion eps_xx: 1.4296
fixed D, polarization: -1.6401 -0.1286 e
fixed D, force: -1.6401 -0.1286 e
open-circuit field per pm on x: 11.777 MV/cm
one-sided Z_xx at 1 MV/cm: -2.34437 e
one-sided Z_xx at 10 MV/cm: -2.34141 e
thickness where e E L = gap, 1 MV/cm: 88.6 nm
assumed tunnelling masses (not from the model bands), pair, barrier: 0.25 0.5 m_e
electrode barrier: 3.0 eV
band tunnelling exponent at 1 MV/cm: 750.3
injection exponent at 1 MV/cm: 251.0
band tunnelling exponent at 10 MV/cm: 75.0
injection exponent at 10 MV/cm: 25.1
spring 800 eV/nm^2, mass 10 u, T 378 K
vibration quantum: 57.8 meV
rms displacement: 7.13 pm
mean shift of Z_xx, whole B sublattice moved +-rms on x: 0.0034 e
spread of Z_xx, whole B sublattice moved +-rms on x: 0.0424 e
(eps_xx+2)/3, not a local-field correction for this model: 1.143
tests ok
```
